# Bardeen's tunnelling matrix element as a surface integral: test program

```python
"""
Bardeen tunnelling matrix element.
Result under test: for psi_L, psi_R eigenstates of the separate electrodes with
equal energies,
  M = c * Integral_S (psi_R* grad psi_L - psi_L grad psi_R*) . n dS,  c = hbar^2/2m,
equals <psi_R|V - V_L|psi_L> and is the same for every surface S in the barrier
(n points from left to right). For unequal energies M changes between surfaces by
(E_R - E_L) times the overlap integral between them.
Units: eV, nm, fs. kappa = decay constant, phi = work function, gap = barrier width.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma

c = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
hbar = const.hbar / const.e * 1e15                        # eV fs
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
phi, fermi, gap0, bias, temperature = 4.5, 5.5, 0.6, 0.1, 300.0
kappa = np.sqrt(phi / c)
print(f"hbar^2/2m = {c:.6f} eV nm^2")
print(f"work function {phi} eV, Fermi energy {fermi} eV, gap {gap0} nm")
print(f"decay constant kappa = {kappa:.4f} 1/nm")

# ---------- two unequal wells, barrier with a smooth dip, on a grid ----------
width_l, width_r, depth_l, dip, pad = 0.3, 0.4, 6.0, 1.0, 1.2


def potentials(gap, depth_r, h):
    """Grid, barrier + left well, barrier + right well, right well alone."""
    start = -width_l - pad
    n = int(round((gap + width_r + pad - start) / h))
    z = start + (np.arange(n) + 0.5) * h
    barrier = np.where((z > 0) & (z < gap), -dip * np.sin(np.pi * z / gap)**2, 0.0)
    left = np.where((z > -width_l) & (z < 0), -depth_l, 0.0)
    right = np.where((z > gap) & (z < gap + width_r), -depth_r, 0.0)
    return z, barrier + left, barrier + right, right


def levels(v, h, count=1):
    t = c / h**2
    return eigh_tridiagonal(2 * t + v, -t * np.ones(len(v) - 1),
                            select='i', select_range=(0, count - 1))


def ground(v, h):
    e, vec = levels(v, h)
    return e[0], vec[:, 0] * np.sign(vec[:, 0].sum())


def tuned_depth(gap, h):
    target = ground(potentials(gap, 5.0, h)[1], h)[0]
    return brentq(lambda u: ground(potentials(gap, u, h)[2], h)[0] - target, 3, 9)


def pair(gap, depth_r, h):
    z, v_l, v_r, right = potentials(gap, depth_r, h)
    e_l, a = ground(v_l, h)
    e_r, b = ground(v_r, h)
    surface = c / h**2 * (b[:-1] * a[1:] - a[:-1] * b[1:])
    volume = np.sum(b * right * a)
    return z, v_l + right, e_l, e_r, a, b, surface, volume


def index_at(z, h, position):
    return int(np.argmin(np.abs(z[:-1] + h / 2 - position)))


h = 0.002
depth_r = tuned_depth(gap0, h)
z, v_full, e_l, e_r, a, b, surface, volume = pair(gap0, depth_r, h)
places = [0.1, 0.3, 0.5]
m_at = [surface[index_at(z, h, p)] for p in places]
m_wrong = surface[index_at(z, h, gap0 + 0.2)]
m_res = m_at[1]
print(f"wells: widths {width_l}, {width_r} nm; left depth {depth_l} eV; barrier dip {dip} eV")
print(f"tuned right depth = {depth_r:.5f} eV, common level = {e_l:.5f} eV")
for p, m in zip(places, m_at):
    print(f"  resonant M, surface at {p} nm = {1e3*m:.5f} meV")
print(f"  volume element <R|V-V_L|L> = {1e3*volume:.5f} meV")
print(f"  surface inside right well (0.8 nm) gives {1e3*m_wrong:.5f} meV")
assert np.ptp(m_at) < 1e-5 * abs(m_res)
assert abs(volume - m_res) < 1e-5 * abs(m_res)
assert abs(m_wrong - m_res) > 0.1 * abs(m_res)

fine = h / 2
data = pair(gap0, tuned_depth(gap0, fine), fine)
m_fine = data[6][index_at(data[0], fine, 0.3)]
print(f"  shift of M on halving the mesh = {100*(m_fine/m_res-1):.4f} %")
assert abs(m_fine / m_res - 1) < 0.01

# unequal energies: change of M between surfaces, and volume relation
zd, _, el2, er2, a2, b2, surf2, vol2 = pair(gap0, depth_r + 0.2, h)
i1, i2 = index_at(zd, h, 0.1), index_at(zd, h, 0.5)
between = np.sum(a2[i1 + 1:i2 + 1] * b2[i1 + 1:i2 + 1])
right_overlap = np.sum(a2[i1 + 1:] * b2[i1 + 1:])
predicted = (er2 - el2) * between
print(f"detuned pair: E_R - E_L = {er2-el2:.5f} eV")
print(f"  M at 0.1 nm = {1e3*surf2[i1]:.5f} meV, at 0.5 nm = {1e3*surf2[i2]:.5f} meV")
print(f"  change = {1e3*(surf2[i2]-surf2[i1]):.5f} meV, predicted {1e3*predicted:.5f} meV")
print(f"  volume element = {1e3*vol2:.5f} meV")
assert abs(surf2[i2] - surf2[i1] - predicted) < 1e-4 * abs(predicted)
assert abs(vol2 - surf2[i1] - (er2 - el2) * right_overlap) < 1e-5 * abs(vol2)

# exact splitting of the full double well against 2|M|
errors = []
for gap in (0.3, 0.6, 0.9):
    zz, vv, _, _, _, _, ss, _ = pair(gap, tuned_depth(gap, h), h)
    m = ss[index_at(zz, h, gap / 2)]
    e = levels(vv, h, 2)[0]
    errors.append(abs(2 * abs(m) / (e[1] - e[0]) - 1))
    print(f"gap {gap} nm: splitting {1e3*(e[1]-e[0]):.5f} meV, 2|M| {2e3*abs(m):.5f} meV,"
          f" rel. error {errors[-1]:.1e}")
assert errors[1] < 1e-3 and max(errors[1:]) < errors[0] / 5

# exact time evolution of an electron put into psi_L
energies, vectors = levels(v_full, h, 40)
weights = vectors.T @ a
assert abs(np.sum(weights**2) - 1) < 1e-4
t_full = np.pi * hbar / (2 * abs(m_res))
print(f"full transfer time pi hbar/(2|M|) = {t_full:.3f} fs")
for fraction in (0.25, 0.5, 1.0):
    t = fraction * t_full
    psi = vectors @ (weights * np.exp(-1j * energies * t / hbar))
    p_right = np.sum(np.abs(psi[z > gap0 / 2])**2)
    p_rule = np.sin(abs(m_res) * t / hbar)**2
    print(f"  t = {fraction} of it: exact right weight {p_right:.4f}, sin^2 rule {p_rule:.4f}")
    assert abs(p_right - p_rule) < 5e-3

# ---------- spherical-well tip above a surface: curved surfaces ----------
radius, x_tip, z_tip, q = 0.2, 0.1, 0.8, 5.0
k_in = brentq(lambda k: k * np.cos(k * radius) + kappa * np.sin(k * radius),
              np.pi / 2 / radius, np.pi / radius)
tip_depth = phi + c * k_in**2
ratio = np.sin(k_in * radius) * np.exp(kappa * radius)
norm = 4 * np.pi * (quad(lambda r: np.sin(k_in * r)**2, 0, radius)[0]
                    + quad(lambda r: (ratio * np.exp(-kappa * r))**2, radius, 4)[0])
b_in = 1 / np.sqrt(norm)
a_out = ratio * b_in
decay = np.sqrt(kappa**2 + q**2)


def sample(x, zc):
    """Sample state, unit amplitude (nm^-3/2) at the surface, and its x, z slopes."""
    f = np.exp(-decay * zc)
    return np.cos(q * x) * f, -q * np.sin(q * x) * f, -decay * np.cos(q * x) * f


def flux_vector(x, y, zc):
    s, sx, sz = sample(x, zc)
    dx, dz = x - x_tip, zc - z_tip
    r = np.sqrt(dx**2 + y**2 + dz**2)
    tip = a_out * np.exp(-kappa * r) / r
    slope = -tip * (kappa + 1 / r) / r
    return (c * (tip * sx - s * slope * dx), c * (-s * slope * y),
            c * (tip * sz - s * slope * dz))


def sheet(height, bump):
    step = 0.02
    g = np.arange(-125, 126) * step
    x, y = np.meshgrid(g + x_tip, g, indexing='ij')
    zc = height + bump * np.sin(6 * x) * np.cos(4 * y)
    zx = 6 * bump * np.cos(6 * x) * np.cos(4 * y)
    zy = -4 * bump * np.sin(6 * x) * np.sin(4 * y)
    jx, jy, jz = flux_vector(x, y, zc)
    return np.sum(jz - jx * zx - jy * zy) * step**2


nodes, wts = np.polynomial.legendre.leggauss(40)
azimuth = np.arange(40) * 2 * np.pi / 40
cosine, az = np.meshgrid(nodes, azimuth, indexing='ij')
sine = np.sqrt(1 - cosine**2)
ux, uy, uz = sine * np.cos(az), sine * np.sin(az), cosine
solid = wts[:, None] * 2 * np.pi / 40
rs = 0.4
jx, jy, jz = flux_vector(x_tip + rs * ux, rs * uy, z_tip + rs * uz)
m_sphere = -np.sum((jx * ux + jy * uy + jz * uz) * solid) * rs**2
m_volume = 0.0
for node, w in zip(nodes, wts):
    r = radius * (node + 1) / 2
    s = sample(x_tip + r * ux, z_tip + r * uz)[0]
    m_volume -= (tip_depth * b_in * np.sin(k_in * r) / r * np.sum(s * solid)
                 * r**2 * w * radius / 2)
m_point = -4 * np.pi * c * a_out * sample(x_tip, z_tip)[0]
m_3d = {"flat surface at 0.1 nm": sheet(0.1, 0), "flat surface at 0.4 nm": sheet(0.4, 0),
        "corrugated, 0.3 +- 0.1 nm": sheet(0.3, 0.1), "closed sphere, radius 0.4 nm": m_sphere,
        "volume integral over tip": m_volume, "point formula": m_point}
print(f"tip: radius {radius} nm, centre x {x_tip}, z {z_tip} nm, depth {tip_depth:.4f} eV")
print(f"sample state: lateral q = {q} 1/nm, amplitude 1 nm^-3/2; tip A = {a_out:.4f} nm^-1/2")
for name, value in m_3d.items():
    print(f"  M, {name}: {1e6*value:.5f} micro-eV")
    assert abs(value / m_volume - 1) < 1e-6

# ---------- planar metal-vacuum-metal junction ----------
def transmission(e, slices, dz, bottom_right=0.0):
    """Exact wave matching through constant slices; left band bottom is zero."""
    e = np.asarray(e, dtype=float)
    k_l, k_r = np.sqrt(e / c), np.sqrt((e - bottom_right) / c)
    f, df = np.ones_like(e) + 0j, 1j * k_r
    for v in slices[::-1]:
        s = np.sqrt((v - e) / c + 0j)
        ch, sh = np.cosh(s * dz), np.sinh(s * dz)
        f, df = ch * f - sh / s * df, -s * sh * f + ch * df
    return k_r / k_l / np.abs((f + df / (1j * k_l)) / 2)**2


def bardeen_t(e, gap):
    k2, s2 = e / c, (fermi + phi - e) / c
    return 16 * k2 * s2 / (k2 + s2)**2 * np.exp(-2 * np.sqrt(s2) * gap)


top = fermi + phi
slab = 20.0


def slab_level(n):
    def phase(e):
        k, s = np.sqrt(e / c), np.sqrt((top - e) / c)
        return k * slab + np.arctan2(k, s) - n * np.pi
    return brentq(phase, 1e-6, top - 1e-6, xtol=1e-13)


n_f = int(round((np.sqrt(fermi / c) * slab + np.arctan(np.sqrt(fermi / phi))) / np.pi))
e_n = slab_level(n_f)
density = 2 / (slab_level(n_f + 1) - slab_level(n_f - 1))
k_n, s_n = np.sqrt(e_n / c), np.sqrt((top - e_n) / c)
grid = np.linspace(0, slab, 20001)
edge = np.sin(k_n * slab)
slab_norm = simpson(np.sin(k_n * grid)**2, x=grid) + edge**2 / (2 * s_n)
m_slab = -2 * c * s_n * edge**2 / slab_norm * np.exp(-s_n * gap0)
t_golden = 4 * np.pi**2 * m_slab**2 * density**2
t_exact = float(transmission(e_n, [top], gap0))
print(f"slabs of {slab} nm: level {e_n:.4f} eV, density {density:.4f} 1/eV (one spin)")
print(f"  M = {1e6*m_slab:.4f} micro-eV, golden-rule T = {t_golden:.5e}, exact T = {t_exact:.5e}")
assert abs(t_golden / t_exact - 1) < 1e-3
assert abs(bardeen_t(e_n, gap0) / t_exact - 1) < 1e-3
t_thin, t_thin_b = float(transmission(fermi, [top], 0.1)), bardeen_t(fermi, 0.1)
print(f"at E_F: T(0.6 nm) = {float(transmission(fermi, [top], gap0)):.4e};"
      f" gap 0.1 nm: exact {t_thin:.4f}, Bardeen {t_thin_b:.4f}")
assert abs(t_thin_b / t_thin - 1) > 0.05

g_nodes, g_wts = np.polynomial.legendre.leggauss(80)
prefactor = 2 * const.e**2 / const.h / (4 * np.pi * c)     # S / (eV nm^2)


def integrate(fun, low, high):
    e = (high - low) / 2 * g_nodes + (high + low) / 2
    return (high - low) / 2 * np.sum(g_wts * fun(e))


def conductance(fun):
    return prefactor * integrate(fun, 0, fermi)


g_b = conductance(lambda e: bardeen_t(e, gap0))
g_exact = conductance(lambda e: transmission(e, [top], gap0))
print(f"conductance per area: Bardeen {1e9*g_b:.5f}, exact {1e9*g_exact:.5f} nS/nm^2")
print(f"linear current density at {bias} V = {1e9*g_b*bias:.5f} nA/nm^2")
assert abs(g_b / g_exact - 1) < 1e-3


def current(volt, kt):
    count = 200
    mid = (np.arange(count) + 0.5) / count
    slices = top - volt * mid

    def supply(mu, e):
        return np.maximum(mu - e, 0) if kt == 0 else kt * np.logaddexp(0, (mu - e) / kt)

    def integrand(e):
        return (transmission(e, slices, gap0 / count, -volt)
                * (supply(fermi, e) - supply(fermi - volt, e)))
    limits = [0, fermi - volt, fermi, fermi + 1]
    return prefactor * sum(integrate(integrand, lo, hi)
                           for lo, hi in zip(limits[:-1], limits[1:]))


kt = const.k * temperature / const.e
cold, warm = current(bias, 0), current(bias, kt)
assert abs(current(0.001, 0) / (0.001 * g_exact) - 1) < 1e-3
print(f"neglected, finite bias {bias} V: {100*(cold/(g_exact*bias)-1):+.3f} %")
print(f"neglected, temperature {temperature:.0f} K: {100*(warm/cold-1):+.3f} %")
g_closer = conductance(lambda e: bardeen_t(e, gap0 - 0.01))
print(f"square barrier, gap smaller by 0.01 nm: {100*(g_closer/g_b-1):+.2f} %")


def image_conductance(count):
    u = (np.arange(count) + 0.5) / count
    image = coulomb / (2 * gap0) * ((digamma(u) + digamma(1 - u)) / 2 + np.euler_gamma)
    slices = np.maximum(top + image, 0)
    return conductance(lambda e: transmission(e, slices, gap0 / count))


# image energy at mid-gap from the explicit alternating row of image charges
terms = np.arange(1, 200001)
row = coulomb / gap0 * np.sum((-1.0)**terms / terms)
closed = coulomb / (2 * gap0) * (digamma(0.5) + np.euler_gamma)
assert abs(row - closed) < 1e-4
g_image, g_image_fine = image_conductance(400), image_conductance(800)
print(f"classical image energy at mid-gap = {row:.4f} eV")
print(f"neglected, image potential cut off at the band bottom: conductance times {g_image_fine/g_exact:.1f}"
      f" (slice-halving shift {100*(g_image_fine/g_image-1):+.3f} %)")
assert abs(g_image_fine / g_image - 1) < 0.02
print("all tests passed")
```

It prints:

```
hbar^2/2m = 0.038100 eV nm^2
work function 4.5 eV, Fermi energy 5.5 eV, gap 0.6 nm
decay constant kappa = 10.8679 1/nm
wells: widths 0.3, 0.4 nm; left depth 6.0 eV; barrier dip 1.0 eV
tuned right depth = 5.42758 eV, common level = -4.29016 eV
  resonant M, surface at 0.1 nm = -1.87118 meV
  resonant M, surface at 0.3 nm = -1.87118 meV
  resonant M, surface at 0.5 nm = -1.87118 meV
  volume element <R|V-V_L|L> = -1.87118 meV
  surface inside right well (0.8 nm) gives -0.24357 meV
  shift of M on halving the mesh = -0.0003 %
detuned pair: E_R - E_L = -0.18653 eV
  M at 0.1 nm = -1.65844 meV, at 0.5 nm = -1.83139 meV
  change = -0.17294 meV, predicted -0.17294 meV
  volume element = -1.93897 meV
gap 0.3 nm: splitting 74.14811 meV, 2|M| 74.16122 meV, rel. error 1.8e-04
gap 0.6 nm: splitting 3.74237 meV, 2|M| 3.74237 meV, rel. error 7.8e-07
gap 0.9 nm: splitting 0.18908 meV, 2|M| 0.18908 meV, rel. error 2.9e-08
full transfer time pi hbar/(2|M|) = 552.547 fs
  t = 0.25 of it: exact right weight 0.1466, sin^2 rule 0.1464
  t = 0.5 of it: exact right weight 0.5000, sin^2 rule 0.5000
  t = 1.0 of it: exact right weight 0.9999, sin^2 rule 1.0000
tip: radius 0.2 nm, centre x 0.1, z 0.8 nm, depth 9.6399 eV
sample state: lateral q = 5.0 1/nm, amplitude 1 nm^-3/2; tip A = 4.7383 nm^-1/2
  M, flat surface at 0.1 nm: -138.90159 micro-eV
  M, flat surface at 0.4 nm: -138.90159 micro-eV
  M, corrugated, 0.3 +- 0.1 nm: -138.90159 micro-eV
  M, closed sphere, radius 0.4 nm: -138.90159 micro-eV
  M, volume integral over tip: -138.90159 micro-eV
  M, point formula: -138.90159 micro-eV
slabs of 20.0 nm: level 5.5351 eV, density 6.9635 1/eV (one spin)
  M = -68.6555 micro-eV, golden-rule T = 9.02329e-06, exact T = 9.02323e-06
at E_F: T(0.6 nm) = 8.5874e-06; gap 0.1 nm: exact 0.3645, Bardeen 0.4505
conductance per area: Bardeen 1.00998, exact 1.00998 nS/nm^2
linear current density at 0.1 V = 0.10100 nA/nm^2
neglected, finite bias 0.1 V: +0.076 %
neglected, temperature 300 K: +0.213 %
square barrier, gap smaller by 0.01 nm: +26.35 %
classical image energy at mid-gap = -1.6635 eV
neglected, image potential cut off at the band bottom: conductance times 292.1 (slice-halving shift +0.004 %)
all tests passed
```
